# Nuclear stopping of 100 keV arsenic in silicon: verification in Python

```python
# RESULT UNDER TEST: the universal nuclear-stopping fit gives a mean elastic
# loss near 1.2 keV/nm for a 100 keV As ion in randomly arranged Si.
# Z, M: atomic number and mass (u); E: laboratory ion energy (eV);
# a: screening length (nm); beta = impact parameter / a;
# eps: reduced energy; s2 = sin^2(centre-of-mass angle / 2);
# T: energy given to a target atom; N: target atoms per nm^3.
# Independent road: classical scattering integrals and two-body trajectories.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

Z1, Z2 = 33, 14
M1, M2 = 74.922, 28.085
E0 = 100e3
density = 2.33                                  # g/cm^3, rounded
N = density * const.N_A / M2 * 1e-21            # atoms/nm^3
k_coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
a0 = const.physical_constants['Bohr radius'][0] * 1e9    # nm
tf_factor = (9 * np.pi**2 / 128)**(1 / 3)
a_univ = tf_factor * a0 / (Z1**0.23 + Z2**0.23)
a_firsov = tf_factor * a0 / (Z1**0.5 + Z2**0.5)**(2 / 3)
gamma = 4 * M1 * M2 / (M1 + M2)**2

# Screening functions: amplitudes and decay constants
UNIVERSAL = ((0.1818, 0.5099, 0.2802, 0.02817),
             (3.2, 0.9423, 0.4029, 0.2016))
MOLIERE = ((0.35, 0.55, 0.10), (0.3, 1.2, 6.0))
COULOMB = ((1.0,), (0.0,))


def screening(x, pot):
    return sum(c * np.exp(-q * x) for c, q in zip(*pot))


def reduced_energy(E, a):
    return a * E * M2 / (k_coul * Z1 * Z2 * (M1 + M2))


def fit_sn(eps):
    return np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))


def fit_loss(E):
    eps = reduced_energy(E, a_univ)
    return (N * 4 * np.pi * a_univ * k_coul * Z1 * Z2
            * M1 / (M1 + M2) * fit_sn(eps))     # eV/nm


gl_x, gl_w = np.polynomial.legendre.leggauss(120)
t_nodes = (gl_x + 1) * np.pi / 4
t_weights = gl_w * np.pi / 4
y_x, y_w = np.polynomial.legendre.leggauss(200)


def sin2_half(beta, eps, pot):
    """Deflection from the turning-point integral, for an array of beta."""
    beta = np.atleast_1d(np.asarray(beta, dtype=float))
    lo, hi = np.zeros_like(beta), beta + 1.01 / eps
    for _ in range(90):
        mid = (lo + hi) / 2
        inside = mid**2 - mid * screening(mid, pot) / eps - beta**2 < 0
        lo, hi = np.where(inside, mid, lo), np.where(inside, hi, mid)
    x0 = hi[:, None]
    u = np.sin(t_nodes)[None, :]
    radial = (1 - u * screening(x0 / u, pot) / (x0 * eps)
              - (beta[:, None] * u / x0)**2)
    area = np.sum(t_weights * np.cos(t_nodes) / np.sqrt(radial), axis=1)
    theta = np.pi - 2 * beta / hi * area
    return np.sin(theta / 2)**2


def area_integral(func, eps, pot, lo=1e-5, hi=60.0):
    """Integral of func(s2) over beta^2."""
    half = np.log(hi / lo) / 2
    beta = np.exp(np.log(lo) + half * (y_x + 1))
    return np.sum(half * y_w * 2 * beta**2
                  * func(sin2_half(beta, eps, pot)))


def direct_loss(E, a, pot, lo=1e-5, hi=60.0):
    eps = reduced_energy(E, a)
    return N * np.pi * a**2 * gamma * E * area_integral(
        lambda s: s, eps, pot, lo, hi)


def ion_cosine(s2):
    c = 1 - 2 * s2
    return (M1 + M2 * c) / np.sqrt(M1**2 + M2**2 + 2 * M1 * M2 * c)


eps0 = reduced_energy(E0, a_univ)
Tmax = gamma * E0

# Test the scattering quadrature against the closed Coulomb result.
b_test = np.array([0.05, 0.3, 1.0, 4.0])
coul_num = sin2_half(b_test, eps0, COULOMB)
coul_exact = 1 / (1 + 4 * eps0**2 * b_test**2)
assert np.allclose(coul_num, coul_exact, rtol=1e-6)

# Test energy transfer and ion angle by laboratory two-body motion.
# Length unit a; energy unit k Z1 Z2 / a; mass unit u.
E_scaled = eps0 * (M1 + M2) / M2
speed = np.sqrt(2 * E_scaled / M1)


def motion(t, y):
    sep = y[0:2] - y[2:4]
    r = np.hypot(*sep)
    slope = sum(-c * q * np.exp(-q * r) for c, q in zip(*UNIVERSAL))
    force = (screening(r, UNIVERSAL) / r**2 - slope / r) * sep / r
    return np.concatenate((y[4:8], force / M1, -force / M2))


worst_T = worst_cos = 0.0
for beta in (0.2, 1.0, 3.0):
    start = [-60.0, beta, 0, 0, speed, 0, 0, 0]
    run = solve_ivp(motion, (0, 120 / speed), start, method='DOP853',
                    rtol=1e-10, atol=1e-11)
    assert run.success
    end = run.y[:, -1]
    share = 0.5 * M2 * np.sum(end[6:8]**2) / E_scaled
    s2 = sin2_half(beta, eps0, UNIVERSAL)[0]
    worst_T = max(worst_T, abs(share / (gamma * s2) - 1))
    cosine = end[4] / np.hypot(end[4], end[5])
    worst_cos = max(worst_cos, abs(cosine - ion_cosine(s2)))
assert worst_T < 1e-3 and worst_cos < 1e-4

# Test the fit against the stopping definition.
S_fit = fit_loss(E0)
S_direct = direct_loss(E0, a_univ, UNIVERSAL)
assert abs(S_fit / S_direct - 1) < 0.05
assert 1150 < S_fit < 1250
eps_grid = np.array([0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0])
sn_grid = np.array([e * area_integral(lambda s: s, e, UNIVERSAL)
                    for e in eps_grid])
fit_error = np.max(np.abs(fit_sn(eps_grid) / sn_grid - 1))
assert fit_error < 0.10

# Thin-layer fluctuations: definition of moments versus random collisions.
variance_nm = (N * np.pi * a_univ**2 * Tmax**2
               * area_integral(lambda s: s**2, eps0, UNIVERSAL))
std_nm = np.sqrt(variance_nm)
rng = np.random.default_rng(271828)
ions, beta_cut = 200_000, 30.0
mean_hits = N * np.pi * (beta_cut * a_univ)**2
hits = rng.poisson(mean_hits, ions)
table_y = np.linspace(np.log(1e-5), np.log(beta_cut), 1500)
table_s = sin2_half(np.exp(table_y), eps0, UNIVERSAL)
beta_random = beta_cut * np.sqrt(1 - rng.random(hits.sum()))
transfers = Tmax * np.interp(np.log(beta_random), table_y, table_s)
losses = np.bincount(np.repeat(np.arange(ions), hits),
                     weights=transfers, minlength=ions)
# Tolerances allow for the few rare, hard collisions that set the moments.
assert abs(losses.mean() / S_direct - 1) < 0.05
assert abs(losses.std() / std_nm - 1) < 0.10

# Hard collisions transferring more than 10 keV
T_hard = 10e3
log_beta_hard = brentq(
    lambda y: Tmax * sin2_half(np.exp(y), eps0, UNIVERSAL)[0] - T_hard,
    np.log(1e-4), np.log(20))
beta_hard = np.exp(log_beta_hard)
hard_rate = N * np.pi * (beta_hard * a_univ)**2
hard_share = direct_loss(E0, a_univ, UNIVERSAL, hi=beta_hard) / S_direct
sample_rate = np.count_nonzero(transfers > T_hard) / ions
assert abs(sample_rate / hard_rate - 1) < 0.10

# Sizes of neglected effects
speed_ratio = np.sqrt(2 * E0 * const.e / (M1 * const.atomic_mass)) / (
    const.alpha * const.c)
S_electronic = (N * 8 * np.pi * k_coul * a0 * Z1**(7 / 6) * Z2
                / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed_ratio)
S_moliere = direct_loss(E0, a_firsov, MOLIERE)
far_share = direct_loss(E0, a_univ, UNIVERSAL, lo=0.1 / a_univ) / S_direct
cell_radius = N**(-1 / 3) / np.sqrt(np.pi)
cell_share = direct_loss(E0, a_univ, UNIVERSAL,
                         lo=cell_radius / a_univ) / S_direct
direction_loss = N * np.pi * a_univ**2 * area_integral(
    lambda s: 1 - ion_cosine(s), eps0, UNIVERSAL)

print(f'Ion: Z1 = {Z1}, M1 = {M1:.3f} u')
print(f'Target: Z2 = {Z2}, M2 = {M2:.3f} u')
print(f'Ion energy = {E0/1e3:.1f} keV')
print(f'Silicon density = {density:.2f} g/cm^3')
print(f'Atomic density N = {N:.3f} nm^-3')
print(f'Coulomb constant k = {k_coul:.6f} eV nm')
print(f'Bohr radius = {a0:.7f} nm')
print(f'Thomas-Fermi length factor = {tf_factor:.5f}')
print(f'Z1^0.23 = {Z1**0.23:.5f}; Z2^0.23 = {Z2**0.23:.5f}')
print(f'Universal screening length = {a_univ:.6f} nm')
print(f'Reduced energy = {eps0:.5f} (dimensionless)')
print(f'Energy-transfer factor gamma = {gamma:.5f}')
print(f'Maximum transfer = {Tmax/1e3:.3f} keV')
print(f'Fit numerator = {np.log(1+1.1383*eps0):.5f}')
print(f'Fit denominator = {np.log(1+1.1383*eps0)/fit_sn(eps0):.5f}')
print(f'Reduced stopping, fit = {fit_sn(eps0):.5f}')
prefactor = S_fit / fit_sn(eps0)
print(f'Stopping prefactor = {prefactor/1e3:.5f} keV/nm')
print(f'Nuclear loss, fit = {S_fit/1e3:.4f} keV/nm')
print(f'Nuclear loss, direct integral = {S_direct/1e3:.4f} keV/nm')
print(f'Fit minus direct = {100*(S_fit/S_direct-1):.2f} %')
print(f'Largest fit error, eps 0.05 to 5 = {100*fit_error:.2f} %')
for energy in (25e3, 50e3, 200e3):
    print(f'Fit at {energy/1e3:.0f} keV = {fit_loss(energy)/1e3:.4f} keV/nm')
print(f'Trajectory relative error in T = {worst_T:.1e}')
print(f'Trajectory error in ion cosine = {worst_cos:.1e}')
print(f'Standard deviation over 1 nm = {std_nm/1e3:.3f} keV')
print(f'Simulated ions = {ions}; impact cutoff = {beta_cut*a_univ:.3f} nm')
print(f'Simulated mean over 1 nm = {losses.mean()/1e3:.3f} keV')
print(f'Simulated deviation over 1 nm = {losses.std()/1e3:.3f} keV')
print(f'Simulated median over 1 nm = {np.median(losses)/1e3:.3f} keV')
print(f'Ions above mean loss = {100*np.mean(losses>losses.mean()):.1f} %')
print(f'Hard-collision threshold = {T_hard/1e3:.1f} keV')
print(f'Hard-collision impact limit = {beta_hard*a_univ:.5f} nm')
print(f'Mean path between hard collisions = {1/hard_rate:.1f} nm')
print(f'Hard-collision share of mean loss = {100*hard_share:.1f} %')
print(f'Ion speed / Bohr speed = {speed_ratio:.4f}')
print(f'Electronic loss estimate = {S_electronic/1e3:.3f} keV/nm')
print(f'Electronic / nuclear loss = {100*S_electronic/S_fit:.1f} %')
print(f'Firsov length = {a_firsov:.6f} nm')
print(f'Moliere nuclear loss = {S_moliere/1e3:.4f} keV/nm')
print(f'Moliere minus universal = {100*(S_moliere/S_direct-1):.1f} %')
print(f'Loss share from b > 0.1 nm = {100*far_share:.3f} %')
print(f'Equal-area atomic radius = {cell_radius:.4f} nm')
print(f'Loss share beyond that radius = {100*cell_share:.4f} %')
print(f'Mean forward-direction loss = {100*direction_loss:.3f} % per nm')
print('PASS')
```

It prints:

```
Ion: Z1 = 33, M1 = 74.922 u
Target: Z2 = 14, M2 = 28.085 u
Ion energy = 100.0 keV
Silicon density = 2.33 g/cm^3
Atomic density N = 49.961 nm^-3
Coulomb constant k = 1.439965 eV nm
Bohr radius = 0.0529177 nm
Thomas-Fermi length factor = 0.88534
Z1^0.23 = 2.23490; Z2^0.23 = 1.83489
Universal screening length = 0.011512 nm
Reduced energy = 0.47180 (dimensionless)
Energy-transfer factor gamma = 0.79325
Maximum transfer = 79.325 keV
Fit numerator = 0.42986
Fit denominator = 1.23528
Reduced stopping, fit = 0.34799
Stopping prefactor = 3.49719 keV/nm
Nuclear loss, fit = 1.2170 keV/nm
Nuclear loss, direct integral = 1.2087 keV/nm
Fit minus direct = 0.69 %
Largest fit error, eps 0.05 to 5 = 2.26 %
Fit at 25 keV = 1.1377 keV/nm
Fit at 50 keV = 1.2205 keV/nm
Fit at 200 keV = 1.1122 keV/nm
Trajectory relative error in T = 1.1e-09
Trajectory error in ion cosine = 3.7e-11
Standard deviation over 1 nm = 5.578 keV
Simulated ions = 200000; impact cutoff = 0.345 nm
Simulated mean over 1 nm = 1.230 keV
Simulated deviation over 1 nm = 5.659 keV
Simulated median over 1 nm = 0.022 keV
Ions above mean loss = 11.5 %
Hard-collision threshold = 10.0 keV
Hard-collision impact limit = 0.01362 nm
Mean path between hard collisions = 34.3 nm
Hard-collision share of mean loss = 64.9 %
Ion speed / Bohr speed = 0.2320
Electronic loss estimate = 0.284 keV/nm
Electronic / nuclear loss = 23.4 %
Firsov length = 0.010455 nm
Moliere nuclear loss = 1.1656 keV/nm
Moliere minus universal = -3.6 %
Loss share from b > 0.1 nm = 0.052 %
Equal-area atomic radius = 0.1532 nm
Loss share beyond that radius = 0.0029 %
Mean forward-direction loss = 0.196 % per nm
PASS
```
